# Density-matrix decay at the edge of a Chern insulator: a numerical check

```python
"""
Result under test: in a Chern insulator with the Fermi level mu in the bulk
gap, the density matrix decays exponentially in the bulk but along an edge as
    |P(x)| = (1 - M^2) |M|^(n+n') / (2 pi x),  M = m + cos(k0), sin(k0) = -mu.
Model: H = sin kx sx + sin ky sy + (m + cos kx + cos ky) sz.
Energies are in the hopping t, lengths in the lattice constant a.
n, n' count rows from the lower edge; |P| is the Frobenius norm of a 2x2 block.
P is computed by diagonalization and quadrature, without the edge formula.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.special import expit, k1

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])
HOP_X = (SZ - 1j * SX) / 2
HOP_Y = (SZ - 1j * SY) / 2


def strip_hamiltonian(ks, m, rows):
    ks = np.atleast_1d(ks)
    shift = np.kron(np.eye(rows, k=1), HOP_Y)
    x_part = np.kron(np.eye(rows), SX)
    z_part = np.kron(np.eye(rows), SZ)
    return (np.sin(ks)[:, None, None] * x_part
            + (m + np.cos(ks))[:, None, None] * z_part
            + shift + shift.conj().T)


def projectors(ks, m, rows, mu, temperature=0.0):
    e, v = np.linalg.eigh(strip_hamiltonian(ks, m, rows))
    if temperature > 0:
        occ = expit((mu - e) / temperature)
    else:
        occ = (e < mu).astype(float)
    return (v * occ[:, None, :]) @ v.conj().transpose(0, 2, 1)


def ring_edge_block(x, length, m, rows, mu, temperature=0.0):
    ks = 2 * np.pi * np.arange(length) / length - np.pi
    p = projectors(ks, m, rows, mu, temperature)[:, :2, :2]
    return np.tensordot(np.exp(1j * ks * x), p, axes=(0, 0)) / length


def bulk_hamiltonian(kx, ky, m):
    mass = m + np.cos(kx) + np.cos(ky)
    return (np.sin(kx)[..., None, None] * SX
            + np.sin(ky)[..., None, None] * SY + mass[..., None, None] * SZ)


def chern_number(m, size=24):
    q = 2 * np.pi * np.arange(size) / size
    kx, ky = np.meshgrid(q, q, indexing="ij")
    u = np.linalg.eigh(bulk_hamiltonian(kx, ky, m))[1][..., 0]
    ux, uy = np.roll(u, -1, 0), np.roll(u, -1, 1)
    uxy = np.roll(ux, -1, 1)

    def link(a, b):
        return np.sum(a.conj() * b, axis=-1)
    loop = link(u, ux) * link(ux, uxy) * link(uxy, uy) * link(uy, u)
    return np.sum(np.angle(loop)) / (2 * np.pi)


norm = np.linalg.norm
m, mu, rows = -1.2, 0.3, 16
m_trivial = -3.0

# Bulk: topology, gap and exponential decay
chern, chern_trivial = chern_number(m), chern_number(m_trivial)
assert abs(abs(chern) - 1) < 1e-8 and abs(chern_trivial) < 1e-8
size = 128
q = 2 * np.pi * np.arange(size) / size
kx, ky = np.meshgrid(q, q, indexing="ij")
e_bulk, v_bulk = np.linalg.eigh(bulk_hamiltonian(kx, ky, m))
half_gap = np.min(np.abs(e_bulk))
assert abs(half_gap - min(abs(m), abs(2 - abs(m)))) < 1e-10
e_trivial = np.linalg.eigvalsh(bulk_hamiltonian(kx, ky, m_trivial))
half_gap_trivial = np.min(np.abs(e_trivial))
assert half_gap > mu and half_gap_trivial > mu
low = v_bulk[..., 0]
p_bulk_k = low[..., :, None] * low[..., None, :].conj()
p_bulk_mixed = np.fft.ifft(p_bulk_k, axis=0)
bulk_norm = norm(p_bulk_mixed.mean(axis=1), axis=(1, 2))
bulk_rate = np.log(bulk_norm[28] / bulk_norm[38]) / 10
bulk_rate_formula = np.log(1 + abs(m))
# a remaining power of x raises the local rate by at most a few per cent
assert abs(bulk_rate / bulk_rate_formula - 1) < 0.05

# Exact edge state, inserted in the strip Hamiltonian
k0 = -np.arcsin(mu)
M = m + np.cos(k0)
chi = np.array([1, -1]) / np.sqrt(2)
edge_state = np.kron(np.sqrt(1 - M**2) * (-M) ** np.arange(rows), chi)
residual = norm(strip_hamiltonian(k0, m, rows)[0] @ edge_state
                - mu * edge_state)
assert residual < 1e-8 and abs(norm(edge_state) - 1) < 1e-8


# Infinitely long strip: quadrature between numerically found crossings
def level_minus_mu(k):
    return np.linalg.eigvalsh(strip_hamiltonian(k, m, rows)[0])[rows] - mu


k_left = brentq(level_minus_mu, -1.0, -0.05, xtol=1e-14)
k_right = brentq(level_minus_mu, 0.05, 1.0, xtol=1e-14)
assert abs(k_left - k0) < 1e-9
nodes, weights = [], []
for a, b, count in ((k_left, k_right, 500),
                    (k_right, k_left + 2 * np.pi, 1200)):
    t, w = np.polynomial.legendre.leggauss(count)
    nodes.append((a + b) / 2 + (b - a) / 2 * t)
    weights.append((b - a) / 2 * w / (2 * np.pi))
nodes, weights = np.concatenate(nodes), np.concatenate(weights)
p_k = projectors(nodes, m, rows, mu)


def row_blocks(row, xs):
    part = p_k[:, 2 * row:2 * row + 2, 2 * row:2 * row + 2]
    phase = np.exp(1j * np.outer(xs, nodes)) * weights
    return np.tensordot(phase, part, axes=(1, 0))


xs = np.arange(401)
edge_blocks = row_blocks(0, xs)
edge_norm = norm(edge_blocks, axis=(1, 2))
prefactor = (1 - M**2) / (2 * np.pi)
jump = (1 - M**2) * np.outer(chi, chi)
second_ratio = abs(2 * M * np.sin(k0) / (1 - M**2))
for x in (50, 100, 200, 400):
    leading = 1j * jump * np.exp(1j * k0 * x) / (2 * np.pi * x)
    relative = norm(edge_blocks[x] - leading) / norm(leading)
    assert abs(relative * x / second_ratio - 1) < 0.1
    assert abs(edge_norm[x] * x / prefactor - 1) < 1e-3
row2_norm = norm(row_blocks(2, np.array([200]))[0])
row2_formula = prefactor * M**4 / 200
assert abs(row2_norm / row2_formula - 1) < 0.01
middle_norm = norm(row_blocks(rows // 2, np.array([10]))[0])
assert abs(middle_norm / bulk_norm[10] - 1) < 0.05

# Range at a threshold
threshold = 1e-3
edge_range = int(np.max(np.where(edge_norm >= threshold)[0]))
bulk_range = int(np.max(np.where(bulk_norm[:size // 2] >= threshold)[0]))
range_formula = prefactor / threshold
assert abs(edge_range - range_formula) <= 1 and edge_range < xs[-1]


# Operator-norm error after cutting all blocks beyond a range
def strip_cut_error(cut):
    displacements = np.arange(-cut, cut + 1)
    phase = np.exp(1j * np.outer(displacements, nodes)) * weights
    p_x = np.tensordot(phase, p_k, axes=(1, 0))
    errors = []
    for k in (k_left - 1e-6, k_left + 1e-6):
        approx = np.tensordot(np.exp(-1j * k * displacements), p_x,
                              axes=(0, 0))
        errors.append(norm(projectors(k, m, rows, mu)[0] - approx, 2))
    return max(errors)


cut_errors = {cut: strip_cut_error(cut) for cut in (20, 80, 160)}
assert all(err > 0.499 for err in cut_errors.values())
kept = p_bulk_mixed.copy()
kept[21:size - 20] = 0
bulk_difference = p_bulk_k - np.fft.fft(kept, axis=0)
bulk_cut_error = np.max(np.linalg.svd(bulk_difference, compute_uv=False))
assert bulk_cut_error < 1e-5

# Trivial insulator with the same kind of edge
trivial20 = norm(ring_edge_block(20, 256, m_trivial, 10, mu))
trivial40 = norm(ring_edge_block(40, 256, m_trivial, 10, mu))
assert trivial20 < 1e-5 and trivial40 < 1e-10

# Narrow strip with mu in the gap made by coupling of the two edges
narrow_rows = 3
narrow_levels = np.linalg.eigvalsh(strip_hamiltonian(0.0, m, narrow_rows)[0])
delta = narrow_levels[narrow_rows]
M_zero = m + 1
narrow = {}
for x in (40, 400):
    direct = norm(ring_edge_block(x, 8192, m, narrow_rows, 0.0))
    formula = (1 - M_zero**2) * delta * k1(delta * x) / (2 * np.pi)
    assert abs(direct / formula - 1) < 0.03
    narrow[x] = (direct, formula)

# Nonzero electronic temperature
temperature, x_warm = 0.01, 100
velocity = np.cos(k0)
warm = norm(ring_edge_block(x_warm, 2048, m, 10, mu, temperature))
rate_warm = np.pi * temperature / velocity
warm_formula = prefactor * rate_warm / np.sinh(rate_warm * x_warm)
assert abs(warm / warm_formula - 1) < 0.05

# Open rectangular flake in real space
nx, ny, x_start, separation = 40, 14, 10, 20
hop = (np.kron(np.eye(nx, k=1), np.kron(np.eye(ny), HOP_X))
       + np.kron(np.eye(nx), np.kron(np.eye(ny, k=1), HOP_Y)))
h_flake = hop + hop.conj().T + np.kron(np.eye(nx * ny), m * SZ)
e_flake, v_flake = np.linalg.eigh(h_flake)
filled = int(np.sum(e_flake < mu))
i, j = 2 * ny * x_start, 2 * ny * (x_start + separation)
flake = norm(v_flake[j:j + 2, :filled] @ v_flake[i:i + 2, :filled].conj().T)
spacing = e_flake[filled] - e_flake[filled - 1]
e_mid = (e_flake[filled] + e_flake[filled - 1]) / 2
v_mid = np.sqrt(1 - e_mid**2)
perimeter = 2 * np.pi * v_mid / spacing
flake_formula = ((1 - (m + v_mid)**2)
                 / (2 * perimeter * np.sin(np.pi * separation / perimeter)))
assert abs(flake / flake_formula - 1) < 0.05

print("Energies in t, lengths in a; density-matrix blocks: no unit")
print(f"mass parameter m = {m:.1f} t; Fermi level mu = {mu:.1f} t")
print(f"strip width = {rows} rows")
print(f"|Chern number| = {abs(chern):.6f}; half-gap = {half_gap:.4f} t")
print(f"bulk decay rate, x=28 to 38 = {bulk_rate:.4f} 1/a")
print(f"asymptotic bulk rate ln(1+|m|) = {bulk_rate_formula:.4f} 1/a")
print(f"Fermi crossing k0: formula {k0:.6f}, strip {k_left:.6f} 1/a")
print(f"M = {M:.6f}; edge velocity = {velocity:.6f} t a/hbar")
print(f"edge-state residual = {residual:.2e} t")
print(f"edge prefactor (1-M^2)/(2 pi) = {prefactor:.6f} a")
print(f"second term / first term = {second_ratio:.4f} a / x")
print("x [a] | edge |P| | x*edge |P| [a]")
for x in (10, 20, 50, 100, 200, 400):
    print(f"{x:4d} | {edge_norm[x]:.6e} | {x * edge_norm[x]:.6f}")
print("x [a] | bulk |P|")
for x in (10, 20, 30):
    print(f"{x:4d} | {bulk_norm[x]:.3e}")
print(f"middle row of strip, x=10 a: |P| = {middle_norm:.3e}")
print(f"row n=2, x=200 a: direct {row2_norm:.4e}, law {row2_formula:.4e}")
print(f"threshold for |P| = {threshold:.0e}")
print(f"range: edge {edge_range} a, law {range_formula:.1f} a")
print(f"range: bulk {bulk_range} a")
for cut, err in cut_errors.items():
    print(f"strip operator error near k0, cut at {cut} a = {err:.4f}")
print(f"bulk operator error, cut at 20 a = {bulk_cut_error:.2e}")
print(f"trivial control: m = {m_trivial:.1f} t, "
      f"half-gap = {half_gap_trivial:.4f} t")
print(f"trivial |Chern number| = {abs(chern_trivial):.6f}")
print(f"trivial edge |P|: x=20 a {trivial20:.2e}, x=40 a {trivial40:.2e}")
print(f"narrow strip: {narrow_rows} rows, mu=0, half-gap {delta:.6f} t")
for x, (direct, formula) in narrow.items():
    pure = (1 - M_zero**2) / (2 * np.pi * x)
    print(f"narrow x={x} a: direct {direct:.4e}, Bessel {formula:.4e}, "
          f"1/x {pure:.4e}")
print(f"warm strip: kT = {temperature:.2f} t, x = {x_warm} a")
print(f"warm |P|: direct {warm:.4e}, law {warm_formula:.4e}, "
      f"1/x {prefactor / x_warm:.4e}")
print(f"flake: {nx} x {ny} cells, edge separation {separation} a")
print(f"flake level spacing at mu = {spacing:.5f} t")
print(f"flake effective perimeter = {perimeter:.2f} a")
print(f"flake |P|: direct {flake:.4e}, law {flake_formula:.4e}")
print("done: every assertion held")
```

It prints:

```
Energies in t, lengths in a; density-matrix blocks: no unit
mass parameter m = -1.2 t; Fermi level mu = 0.3 t
strip width = 16 rows
|Chern number| = 1.000000; half-gap = 0.8000 t
bulk decay rate, x=28 to 38 = 0.8160 1/a
asymptotic bulk rate ln(1+|m|) = 0.7885 1/a
Fermi crossing k0: formula -0.304693, strip -0.304693 1/a
M = -0.246061; edge velocity = 0.953939 t a/hbar
edge-state residual = 1.75e-10 t
edge prefactor (1-M^2)/(2 pi) = 0.149519 a
second term / first term = 0.1572 a / x
x [a] | edge |P| | x*edge |P| [a]
  10 | 1.504887e-02 | 0.150489
  20 | 7.488861e-03 | 0.149777
  50 | 2.991215e-03 | 0.149561
 100 | 1.495293e-03 | 0.149529
 200 | 7.476070e-04 | 0.149521
 400 | 3.737985e-04 | 0.149519
x [a] | bulk |P|
  10 | 1.144e-05
  20 | 2.311e-09
  30 | 6.051e-13
middle row of strip, x=10 a: |P| = 1.144e-05
row n=2, x=200 a: direct 2.7392e-06, law 2.7405e-06
threshold for |P| = 1e-03
range: edge 149 a, law 149.5 a
range: bulk 5 a
strip operator error near k0, cut at 20 a = 0.5001
strip operator error near k0, cut at 80 a = 0.5000
strip operator error near k0, cut at 160 a = 0.4999
bulk operator error, cut at 20 a = 6.43e-09
trivial control: m = -3.0 t, half-gap = 1.0000 t
trivial |Chern number| = 0.000000
trivial edge |P|: x=20 a 1.23e-09, x=40 a 3.53e-16
narrow strip: 3 rows, mu=0, half-gap 0.007681 t
narrow x=40 a: direct 3.4922e-03, Bessel 3.4905e-03, 1/x 3.8197e-03
narrow x=400 a: direct 4.3305e-05, Bessel 4.3212e-05, 1/x 3.8197e-04
warm strip: kT = 0.01 t, x = 100 a
warm |P|: direct 3.6639e-04, law 3.6618e-04, 1/x 1.4952e-03
flake: 40 x 14 cells, edge separation 20 a
flake level spacing at mu = 0.05618 t
flake effective perimeter = 107.16 a
flake |P|: direct 7.9519e-03, law 7.9395e-03
done: every assertion held
```
